**Henry constants of water on silanol-like and methyl-like pore sites**

The program tests \(K_s/K_m=\exp[(E_s-E_m)/k_BT]\), where \(K\) is the site occupancy per unit pressure in the dilute limit, \(E\) is the well depth, and s and m denote the silanol-like and methyl-like sites. The formula requires equal vibrational and rotational partition functions on both sites. It asserts that the quantum levels of a one-dimensional truncated parabolic well reproduce this ratio within 1%, the heat difference within 0.001 eV and the equality of entropies within \(0.03\,k_B\). Three-dimensional quadrature of the classical configuration integral is asserted to agree for equal and for softened wells. Enumeration of all occupations of a ten-site wall confirms the saturation law and the average over mixed sites. For depths of 0.5 and 0.2 eV at 300 K the formula gives \(1.096\times10^5\), the levels \(1.098\times10^5\) and the quadrature \(1.105\times10^5\). The output also shows that 1% of residual silanol-like sites limits the improvement in dilute uptake to a factor of about 100. For small rigid molecular pairs at MP2/6-31G**, the program asserts that the silanol geometry binds water by at least 0.1 eV more than the best of four sampled methyl geometries; these energies do not determine the model depths.

## Check in Python

```python
# Result under test: for water on two kinds of pore-wall site with equal
# vibrational and rotational partition functions, the Henry constants obey
#     K_strong / K_weak = exp((E_strong - E_weak) / kT).
# K: site occupancy per unit pressure in the dilute limit; E: well depth.
# The weak (methyl-like) and strong (silanol-like) depths are model inputs.
# Also tested: softened wells, site saturation and residual strong sites.
# Energies are in eV, lengths in angstrom, pressures in eV/angstrom^3.
import itertools
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from pyscf import gto, scf, mp

kB = const.k / const.e
mass_u = 18.015
h2m = const.hbar**2 / (mass_u * const.atomic_mass * const.e) * 1e20
T = 300.0
kT = kB * T
E_strong, E_weak = 0.5, 0.2
spring, spring_soft = 1.0, 0.4
rot_factor = 0.1
pressure = 1e-8
dx = 0.03


def wavelength(temp):
    return np.sqrt(2 * np.pi * h2m / (kB * temp))


def quantum(stiffness):
    return np.sqrt(h2m * stiffness)


def q_vib(stiffness, temp):
    return 1 / (2 * np.sinh(quantum(stiffness) / (2 * kB * temp)))


def henry(depth, stiffness, temp):
    kt = kB * temp
    return (wavelength(temp) * q_vib(stiffness, temp))**3 * \
        rot_factor * np.exp(depth / kt) / kt


# Quantum levels of one molecule on a line with a truncated parabolic well.
def levels(depth, stiffness, n=401):
    i = np.arange(n)
    d = i[:, None] - i[None, :]
    safe = np.where(d == 0, 1, d)
    kin = np.where(d == 0, np.pi**2 / 3, 2.0 * (-1.0)**np.abs(d) / safe**2)
    x = (i - (n - 1) / 2) * dx
    pot = np.minimum(0.0, -depth + 0.5 * stiffness * x**2)
    return np.linalg.eigvalsh(h2m / (2 * dx**2) * kin + np.diag(pot))


def Z(energies, temp):
    return np.exp(-energies / (kB * temp)).sum()


free = levels(0.0, 1.0)
free_short = levels(0.0, 1.0, 301)
spectra = {"strong": levels(E_strong, spring),
           "weak": levels(E_weak, spring),
           "soft": levels(E_weak, spring_soft)}


def ln_excess(name, temp):
    return np.log(Z(spectra[name], temp) - Z(free, temp))


def heat(name):
    slope = (ln_excess(name, T + 1) - ln_excess(name, T - 1)) / 2
    return -kB * T**2 * slope


def entropy_gain(name):
    return (ln_excess(name, T) - ln_excess("strong", T)
            - (heat(name) - heat("strong")) / kT)


# The gas partition function per length must be 1 / thermal wavelength.
gas_per_length = (Z(free, T) - Z(free_short, T)) / (100 * dx)
assert abs(gas_per_length * wavelength(T) - 1) < 1e-3

# Truncation of the weak well changes its partition function by under 1 %.
for name, depth, stiff in (("strong", E_strong, spring),
                           ("weak", E_weak, spring),
                           ("soft", E_weak, spring_soft)):
    formula = depth / kT + np.log(q_vib(stiff, T))
    assert abs(ln_excess(name, T) - formula) < 0.01

ratio = np.exp((E_strong - E_weak) / kT)
ratio_levels = np.exp(ln_excess("strong", T) - ln_excess("weak", T))
assert abs(ratio_levels / ratio - 1) < 0.01
heat_difference = heat("strong") - heat("weak")
assert abs(heat_difference - (E_strong - E_weak)) < 1e-3
gain_equal = entropy_gain("weak")
assert abs(gain_equal) < 0.03


def harmonic_entropy(stiffness):
    u = quantum(stiffness) / kT
    return u / np.expm1(u) - np.log(-np.expm1(-u))


gain_soft = entropy_gain("soft")
gain_soft_formula = harmonic_entropy(spring_soft) - harmonic_entropy(spring)
assert abs(gain_soft - gain_soft_formula) < 0.03


# Classical configuration integral in three dimensions, free volume removed.
def config_integral(depth, stiffness):
    edge = np.sqrt(2 * depth / stiffness)

    def shell(r):
        u = -depth + 0.5 * stiffness * r**2
        return 4 * np.pi * r**2 * np.expm1(-u / kT)
    return quad(shell, 0, edge, epsabs=0, epsrel=1e-9)[0]


strong_integral = config_integral(E_strong, spring)
ratio_quad = strong_integral / config_integral(E_weak, spring)
ratio_quad_soft = strong_integral / config_integral(E_weak, spring_soft)
# Free-volume removal and, less so, the cut-off tail cost the weak site
# about one per cent in total.
assert abs(ratio_quad / ratio - 1) < 0.02
ratio_soft_classical = ratio * (spring_soft / spring)**1.5
assert abs(ratio_quad_soft / ratio_soft_classical - 1) < 0.02

K_strong = henry(E_strong, spring, T)
K_weak = henry(E_weak, spring, T)
ratio_soft = K_strong / henry(E_weak, spring_soft, T)
ratio_hot = henry(E_strong, spring, 400.0) / henry(E_weak, spring, 400.0)
ratio_hot_levels = np.exp(ln_excess("strong", 400.0)
                          - ln_excess("weak", 400.0))
# At higher temperature the free volume is a larger share of the weak well.
assert abs(ratio_hot_levels / ratio_hot - 1) < 0.03


# Enumerate every occupation of a wall with two strong and eight weak sites.
def enumerated_occupancy(p):
    x = np.array([K_strong * p] * 2 + [K_weak * p] * 8)
    states = np.array(list(itertools.product((0, 1), repeat=10)))
    weights = np.prod(np.where(states == 1, x, 1.0), axis=1)
    return (weights * states.sum(axis=1)).sum() / weights.sum() / 10


def occupancy(K, p):
    return K * p / (1 + K * p)


theta_strong = occupancy(K_strong, pressure)
theta_weak = occupancy(K_weak, pressure)
mixed = 0.2 * theta_strong + 0.8 * theta_weak
assert abs(enumerated_occupancy(pressure) / mixed - 1) < 1e-10
tiny_p = pressure * 1e-6
K_mixed = 0.2 * K_strong + 0.8 * K_weak
assert abs(enumerated_occupancy(tiny_p) / tiny_p / K_mixed - 1) < 1e-5
uptake_ratio = theta_strong / theta_weak
assert uptake_ratio < ratio

residual = 0.01
K_wall = residual * K_strong + (1 - residual) * K_weak
wall_gain = K_strong / K_wall
equal_share = K_weak / (K_strong + K_weak)


# Small rigid molecular pairs show the loss of the silanol hydrogen bond.
def three_hydrogens(center, bond, direction, phase=0.0):
    angles = np.radians(phase + np.array([0.0, 120.0, 240.0]))
    radial, axial = bond * np.sqrt(8) / 3, bond * direction / 3
    return [("H", np.array(center) + np.array(
        [radial * np.cos(a), radial * np.sin(a), axial])) for a in angles]


def energies(atoms):
    mol = gto.M(atom=[[s, tuple(r)] for s, r in atoms],
                basis="6-31g**", verbose=0)
    mf = scf.RHF(mol)
    mf.conv_tol = 1e-9
    mf.kernel()
    assert mf.converged
    correlation = mp.MP2(mf).kernel()[0]
    return np.array([mf.e_tot, mf.e_tot + correlation])


def binding(wall, water):
    ghost_wall = [("ghost-" + s, r) for s, r in wall]
    ghost_water = [("ghost-" + s, r) for s, r in water]
    hartree = const.value("Hartree energy in eV")
    return hartree * (energies(wall + ghost_water)
                      + energies(ghost_wall + water)
                      - energies(wall + water))


OH = 0.96
half = np.radians(104.5 / 2)
ey, ez = np.array([0.0, 1.0, 0.0]), np.array([0.0, 0.0, 1.0])


def water_away(oxygen, axis):
    return [("O", oxygen)] + [
        ("H", oxygen + OH * (np.cos(half) * axis + s * np.sin(half) * ey))
        for s in (-1, 1)]


def water_toward(oxygen):
    a = np.radians(104.5)
    return [("O", oxygen), ("H", oxygen - OH * ez),
            ("H", oxygen + OH * np.array([np.sin(a), 0, -np.cos(a)]))]


silicon = [("Si", np.zeros(3))] + three_hydrogens((0, 0, 0), 1.48, -1, 180)
a = np.radians(118.0)
bond_axis = np.array([np.sin(a), 0.0, -np.cos(a)])
O_wall = 1.65 * ez
H_wall = O_wall + OH * bond_axis
silanol = silicon + [("O", O_wall), ("H", H_wall)]
hbond_length = 1.9
silanol_bind = binding(
    silanol, water_away(H_wall + hbond_length * bond_axis, bond_axis))
carbon = 1.87 * ez
methyl = silicon + [("C", carbon)] + three_hydrogens(carbon, 1.09, 1)
methyl_runs = []
for distance in (3.4, 3.8):
    place = carbon + distance * ez
    methyl_runs.append(("O toward CH3", distance,
                        binding(methyl, water_away(place, ez))))
    methyl_runs.append(("H toward CH3", distance,
                        binding(methyl, water_toward(place))))
methyl_best = max(run[2][1] for run in methyl_runs)
assert silanol_bind[1] > methyl_best + 0.1

pa_per_unit = const.e * 1e30
print(f"temperature: {T:.0f} K")
print(f"thermal energy kT: {kT:.5f} eV")
print(f"strong, weak well depth: {E_strong:.1f}, {E_weak:.1f} eV")
print(f"common spring constant: {spring:.1f} eV/A^2")
print(f"softened spring constant: {spring_soft:.1f} eV/A^2")
print(f"water mass: {mass_u:.3f} u")
print(f"rotational factor g: {rot_factor:.1f} (no unit)")
print(f"vapour pressure: {pressure:.1e} eV/A^3")
print(f"thermal wavelength: {wavelength(T):.4f} A")
print(f"vibrational quantum, common: {quantum(spring):.5f} eV")
print(f"vibrational quantum, softened: {quantum(spring_soft):.5f} eV")
print(f"q per direction, common: {q_vib(spring, T):.4f} (no unit)")
print(f"q per direction, softened: {q_vib(spring_soft, T):.4f} (no unit)")
print(f"K strong: {K_strong:.3e} A^3/eV")
print(f"K weak: {K_weak:.3e} A^3/eV")
print(f"K strong, converted: {K_strong / pa_per_unit:.3e} 1/Pa")
print(f"K weak, converted: {K_weak / pa_per_unit:.3e} 1/Pa")
print(f"energy difference / kT: {(E_strong - E_weak) / kT:.3f} (no unit)")
print(f"K ratio, formula: {ratio:.4e} (no unit)")
print(f"K ratio, quantum levels: {ratio_levels:.4e} (no unit)")
print(f"K ratio, 3D quadrature: {ratio_quad:.4e} (no unit)")
print(f"heat difference from levels: {heat_difference:.4f} eV")
print(f"entropy gain, equal springs, 1D: {gain_equal:.4f} k_B")
print(f"entropy gain, soft well, 1D levels: {gain_soft:.4f} k_B")
print(f"entropy gain, soft well, 1D formula: {gain_soft_formula:.4f} k_B")
print(f"K ratio, soft weak well, quantum: {ratio_soft:.3e} (no unit)")
print(f"K ratio, soft, classical: {ratio_soft_classical:.3e} (no unit)")
print(f"K ratio, soft, quadrature: {ratio_quad_soft:.3e} (no unit)")
print(f"K ratio at 400 K, formula: {ratio_hot:.3e} (no unit)")
print(f"K ratio at 400 K, levels: {ratio_hot_levels:.3e} (no unit)")
print(f"K*p strong: {K_strong * pressure:.4f} (no unit)")
print(f"K*p weak: {K_weak * pressure:.3e} (no unit)")
print(f"occupancy strong: {theta_strong:.4f} (no unit)")
print(f"occupancy weak: {theta_weak:.3e} (no unit)")
print(f"uptake ratio at this pressure: {uptake_ratio:.3e} (no unit)")
print(f"residual silanol fraction: {residual:.2f} (no unit)")
print(f"K strong / K of that wall: {wall_gain:.2f} (no unit)")
print(f"silanol fraction for equal shares: {equal_share:.3e} (no unit)")
print(f"silanol H...O distance: {hbond_length:.1f} A")
print(f"silanol-water binding, HF: {silanol_bind[0]:.4f} eV")
print(f"silanol-water binding, MP2: {silanol_bind[1]:.4f} eV")
for label, distance, value in methyl_runs:
    print(f"{label}, C...O {distance:.1f} A, HF: {value[0]:.4f} eV")
    print(f"{label}, C...O {distance:.1f} A, MP2: {value[1]:.4f} eV")
print(f"best sampled methyl binding, MP2: {methyl_best:.4f} eV")
print("no test failed")
```

Printed output:

```
temperature: 300 K
thermal energy kT: 0.02585 eV
strong, weak well depth: 0.5, 0.2 eV
common spring constant: 1.0 eV/A^2
softened spring constant: 0.4 eV/A^2
water mass: 18.015 u
rotational factor g: 0.1 (no unit)
vapour pressure: 1.0e-08 eV/A^3
thermal wavelength: 0.2375 A
vibrational quantum, common: 0.01523 eV
vibrational quantum, softened: 0.00963 eV
q per direction, common: 1.6728 (no unit)
q per direction, softened: 2.6679 (no unit)
K strong: 6.086e+07 A^3/eV
K weak: 5.554e+02 A^3/eV
K strong, converted: 3.799e-04 1/Pa
K weak, converted: 3.466e-09 1/Pa
energy difference / kT: 11.605 (no unit)
K ratio, formula: 1.0959e+05 (no unit)
K ratio, quantum levels: 1.0975e+05 (no unit)
K ratio, 3D quadrature: 1.1053e+05 (no unit)
heat difference from levels: 0.2997 eV
entropy gain, equal springs, 1D: -0.0119 k_B
entropy gain, soft well, 1D levels: 0.4376 k_B
entropy gain, soft well, 1D formula: 0.4496 k_B
K ratio, soft weak well, quantum: 2.701e+04 (no unit)
K ratio, soft, classical: 2.772e+04 (no unit)
K ratio, soft, quadrature: 2.796e+04 (no unit)
K ratio at 400 K, formula: 6.023e+03 (no unit)
K ratio at 400 K, levels: 6.077e+03 (no unit)
K*p strong: 0.6086 (no unit)
K*p weak: 5.554e-06 (no unit)
occupancy strong: 0.3784 (no unit)
occupancy weak: 5.554e-06 (no unit)
uptake ratio at this pressure: 6.813e+04 (no unit)
residual silanol fraction: 0.01 (no unit)
K strong / K of that wall: 99.91 (no unit)
silanol fraction for equal shares: 9.125e-06 (no unit)
silanol H...O distance: 1.9 A
silanol-water binding, HF: 0.2413 eV
silanol-water binding, MP2: 0.2778 eV
O toward CH3, C...O 3.4 A, HF: -0.0309 eV
O toward CH3, C...O 3.4 A, MP2: -0.0142 eV
H toward CH3, C...O 3.4 A, HF: -0.0177 eV
H toward CH3, C...O 3.4 A, MP2: 0.0068 eV
O toward CH3, C...O 3.8 A, HF: -0.0105 eV
O toward CH3, C...O 3.8 A, MP2: -0.0006 eV
H toward CH3, C...O 3.8 A, HF: 0.0115 eV
H toward CH3, C...O 3.8 A, MP2: 0.0239 eV
best sampled methyl binding, MP2: 0.0239 eV
no test failed
```
